# The Thomas-Fermi Atom: Universal Equation, Length Scale and Total Energy: test program

```python
# Result under test (Hartree atomic units): the neutral Thomas-Fermi atom has
#   potential phi(r) = Z chi(x)/r, r = b x, b = (1/2)(3 pi/4)^(2/3) Z^(-1/3),
#   chi'' = chi^(3/2)/sqrt(x), chi(0) = 1, chi(infinity) = 0,
#   and total energy E = (3/7) Z^2 chi'(0)/b = -0.7687 Z^(7/3).
# Symbols: Z nuclear charge, n electron density, T kinetic energy,
#   V_en electron-nucleus energy, V_ee electron-electron energy, t = sqrt(x).
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import solve_ivp
from scipy.interpolate import CubicSpline
from pyscf import gto, scf

pi = np.pi
C_kin = 0.3 * (3 * pi**2) ** (2 / 3)
length_coef = 0.5 * (3 * pi / 4) ** (2 / 3)

# --- Kinetic constant: explicit sum over plane waves in a box of side 1 ---
m = np.arange(-40, 41)
m2 = (m[:, None, None]**2 + m[None, :, None]**2 + m[None, None, :]**2)
occupied = m2[m2 <= 40**2]
n_box = 2 * occupied.size
T_box = 2 * np.sum(0.5 * (2 * pi) ** 2 * occupied)
box_ratio = T_box / (C_kin * n_box ** (5 / 3))
assert abs(box_ratio - 1) < 1e-3  # finite box: surface of the Fermi sphere


# --- Universal function: inward integration from the tail, then rescaling ---
def rhs(t, y):
    # y = (chi, dchi/dx) as functions of t = sqrt(x); regular at t = 0
    return [2 * t * y[1], 2 * max(y[0], 0.0) ** 1.5]


# Tail 144/x^3 (1 - F x^-sigma); rescaling absorbs the choice of F > 0
# as long as F X^-sigma is small at the starting point X.
sigma = (np.sqrt(73) - 7) / 2
F = 13.0
X = 1.0e4
start = [144 / X**3 * (1 - F * X**-sigma),
         144 / X**4 * (-3 + F * (3 + sigma) * X**-sigma)]
inward = solve_ivp(rhs, (np.sqrt(X), 0.0), start, method="DOP853",
                   rtol=1e-12, atol=1e-30, dense_output=True)
assert inward.success
chi_raw0, slope_raw0 = inward.y[:, -1]
lam = chi_raw0 ** (-1 / 3)
slope = lam**4 * slope_raw0


def universal(t):
    values = inward.sol(np.sqrt(lam) * t)
    return lam**3 * values[0], lam**4 * values[1]


assert abs(slope + 1.588071) < 1e-6


# --- Outward integration must bracket the same slope ---
def hits_zero(t, y):
    return y[0]


def turns_up(t, y):
    return y[1]


hits_zero.terminal = True
turns_up.terminal = True


def shoot(initial_slope):
    run = solve_ivp(rhs, (0.0, 30.0), [1.0, initial_slope], method="DOP853",
                    rtol=1e-12, atol=1e-14, events=[hits_zero, turns_up])
    if len(run.t_events[0]):
        return "reaches zero", run.t_events[0][0] ** 2
    if len(run.t_events[1]):
        return "turns upward", run.t_events[1][0] ** 2
    return "undecided", np.nan


delta = 1e-6
steep = shoot(slope - delta)
shallow = shoot(slope + delta)
assert steep[0] == "reaches zero"
assert shallow[0] == "turns upward"

# --- Energies by quadrature of the functional, directly from a density ---
t = np.linspace(1e-6, 60.0, 20001)
x = t**2
chi, dchi = universal(t)


def energy_terms(n, Z, b):
    r = b * x
    shell = 4 * pi * r**2 * 2 * b * t  # volume element per dt

    def integral(f):
        return float(CubicSpline(t, f).integrate(0.0, t[-1]))

    running = CubicSpline(t, shell * n).antiderivative()
    enclosed = running(t) - running(0.0)
    T = integral(shell * C_kin * n ** (5 / 3))
    V_en = -Z * integral(shell * n / r)
    V_ee = integral(shell * n * enclosed / r)
    return T, V_en, V_ee, enclosed


shapes = {"exp(-x)": np.exp(-x), "x exp(-x)": x * np.exp(-x),
          "1/(1+x)": 1 / (1 + x), "constant": np.ones_like(x)}
eps = 1e-3
energy_coef = -3 / 7 * slope / length_coef
assert round(length_coef, 4) == 0.8853
assert round(energy_coef, 4) == 0.7687
results = {}
variations = {}
for Z in (10, 18, 36):
    b = length_coef * Z ** (-1 / 3)
    n = (2 * Z * chi / (b * x)) ** 1.5 / (3 * pi**2)
    T, V_en, V_ee, enclosed = energy_terms(n, Z, b)
    E = T + V_en + V_ee
    assert abs(enclosed[-1] / Z - 1) < 1e-6
    assert np.max(np.abs(enclosed / Z - (1 - chi + x * dchi))) < 1e-6
    assert abs(V_en / (Z**2 * slope / b) - 1) < 1e-6
    assert abs(2 * T + V_en + V_ee) < 1e-6 * T
    assert abs(5 / 3 * T + V_en + 2 * V_ee) < 1e-6 * T
    assert abs(V_ee / T - 1 / 3) < 1e-6
    assert abs(E / (-energy_coef * Z ** (7 / 3)) - 1) < 1e-6
    for name, g in shapes.items():
        E_plus = sum(energy_terms(n * (1 + eps * g), Z, b)[:3])
        E_minus = sum(energy_terms(n * (1 - eps * g), Z, b)[:3])
        first = (E_plus - E_minus) / (2 * eps)
        second = (E_plus + E_minus - 2 * E) / eps**2
        assert abs(first) < 1e-6 * T  # cubic remainder is of order eps^2
        assert second > 0
        variations[Z, name] = (first, second)
    results[Z] = (b, T, V_en, V_ee, E, enclosed)

# --- Real atoms: restricted Hartree-Fock, def2-TZVP basis ---
hartree_fock = {}
for symbol, Z in (("Ne", 10), ("Ar", 18), ("Kr", 36)):
    atom = gto.M(atom=symbol + " 0 0 0", basis="def2-tzvp", verbose=0)
    mean_field = scf.RHF(atom)
    hartree_fock[symbol, Z] = mean_field.kernel()
    assert mean_field.converged
ratios = [results[Z][4] / e for (s, Z), e in hartree_fock.items()]
assert ratios[0] > ratios[1] > ratios[2] > 1

# --- Printed numbers ---
bohr_pm = physical_constants["Bohr radius"][0] * 1e12
hartree_eV = physical_constants["Hartree energy in eV"][0]
print(f"kinetic constant C = {C_kin:.6f} (atomic units)")
print(f"plane-wave sum: {n_box} electrons, sum/formula = {box_ratio:.6f}")
print(f"length coefficient b Z^(1/3) = {length_coef:.6f} bohr")
print(f"initial slope chi'(0) = {slope:.8f} (dimensionless)")
print(f"slope steeper by {delta:.0e}: {steep[0]} at x = {steep[1]:.2f}")
print(f"slope shallower by {delta:.0e}: {shallow[0]} at x = {shallow[1]:.2f}")
print(f"energy coefficient E/Z^(7/3) = {-energy_coef:.6f} hartree")
Z = 36
b, T, V_en, V_ee, E, enclosed = results[Z]
print(f"krypton: Z = {Z}, Z^(1/3) = {Z**(1/3):.6f}, "
      f"Z^(7/3) = {Z**(7/3):.3f}")
print(f"krypton length b = {b:.6f} bohr = {b*bohr_pm:.3f} pm")
print("x, r (bohr), chi, electrons inside r (quadrature):")
for xv in (0.1, 0.5, 1.0, 2.0, 5.0, 10.0, 50.0):
    tv = np.sqrt(xv)
    inside = np.interp(tv, t, enclosed)
    print(f"  {xv:5.1f}  {b*xv:8.4f}  {universal(tv)[0]:.6f}  {inside:.3f}")
t_half = np.interp(0.5 * Z, enclosed, t)
print(f"half the electrons: x = {t_half**2:.4f}, r = {b*t_half**2:.4f} bohr")
print(f"krypton T by quadrature = {T:.3f} hartree")
print(f"krypton V_en by quadrature = {V_en:.3f} hartree")
print(f"krypton V_ee by quadrature = {V_ee:.3f} hartree")
print(f"krypton E by quadrature = {E:.3f} hartree = {E*hartree_eV:.0f} eV")
print(f"krypton E from slope = {3/7*Z**2*slope/b:.3f} hartree")
print("krypton, density change eps*g*n: first and second derivative of E"
      " in eps (hartree):")
for name in shapes:
    first, second = variations[Z, name]
    print(f"  g = {name}: {first:.5f}, {second:.1f}")
print("atom, Thomas-Fermi E, Hartree-Fock E (hartree), ratio:")
for ((symbol, Z), e_hf), ratio in zip(hartree_fock.items(), ratios):
    print(f"  {symbol}  {results[Z][4]:.2f}  {e_hf:.2f}  {ratio:.4f}")
print("verified")
```

Printed output:

```
kinetic constant C = 2.871234 (atomic units)
plane-wave sum: 535522 electrons, sum/formula = 0.999999
length coefficient b Z^(1/3) = 0.885341 bohr
initial slope chi'(0) = -1.58807102 (dimensionless)
slope steeper by 1e-06: reaches zero at x = 23.84
slope shallower by 1e-06: turns upward at x = 21.67
energy coefficient E/Z^(7/3) = -0.768745 hartree
krypton: Z = 36, Z^(1/3) = 3.301927, Z^(7/3) = 4279.298
krypton length b = 0.268129 bohr = 14.189 pm
x, r (bohr), chi, electrons inside r (quadrature):
    0.1    0.0268  0.881697  0.676
    0.5    0.1341  0.606986  5.339
    1.0    0.2681  0.424008  10.872
    2.0    0.5363  0.243009  18.738
    5.0    1.3406  0.078808  28.922
   10.0    2.6813  0.024314  33.468
   50.0   13.4064  0.000632  35.919
half the electrons: x = 1.8824, r = 0.5047 bohr
krypton T by quadrature = 3289.689 hartree
krypton V_en by quadrature = -7675.942 hartree
krypton V_ee by quadrature = 1096.563 hartree
krypton E by quadrature = -3289.689 hartree = -89517 eV
krypton E from slope = -3289.689 hartree
krypton, density change eps*g*n: first and second derivative of E in eps (hartree):
  g = exp(-x): -0.00013, 3083.4
  g = x exp(-x): -0.00000, 247.7
  g = 1/(1+x): -0.00014, 3385.8
  g = constant: -0.00020, 5848.3
atom, Thomas-Fermi E, Hartree-Fock E (hartree), ratio:
  Ne  -165.62  -128.54  1.2885
  Ar  -652.76  -526.80  1.2391
  Kr  -3289.69  -2752.00  1.1954
verified
```
